# Wilson–Frenkel Crystal Growth and Its Linear Onset at Melting: verification in Python

```python
"""
Wilson-Frenkel growth of a rough crystal front:
    v = f*a*(D/lambda^2)*(1 - exp(-drive/(k*T)))
    v ~ beta*(Tm-T), beta = f*a*D(Tm)*dH/(lambda^2*k*Tm^2)
f: fraction of sites open to attachment, taken equal to that for detachment;
a: layer height; lambda: jump length along the growth direction;
D: liquid diffusivity; drive: liquid minus crystal chemical potential;
dH: melting enthalpy per atom; Tm: melting temperature.
The material example uses rough Ge2Sb2Te5 parameters.
Energies are in eV per atom; velocities are in m/s.
"""
import itertools
import numpy as np
import mpmath as mp
from scipy.constants import k as BOLTZMANN_J, e as CHARGE
from scipy.integrate import quad
from scipy.linalg import expm, solve_banded
from scipy.optimize import brentq, minimize_scalar

KB = BOLTZMANN_J / CHARGE

# Rate ratio: diffusion between a wide liquid well and a narrow crystal well.
BARRIER, CRYSTAL_DEPTH = 8.0, 1.0
LIQUID_WIDTH, CRYSTAL_WIDTH = 3.0, 1.0


def well_potential(x):
    if x < 0:
        return BARRIER * np.cos(np.pi * x / (2 * LIQUID_WIDTH))**2
    return BARRIER - (BARRIER + CRYSTAL_DEPTH) * np.sin(
        np.pi * x / (2 * CRYSTAL_WIDTH))**2


def well_slope(x):
    left = -BARRIER * np.pi / (2 * LIQUID_WIDTH) * np.sin(
        np.pi * x / LIQUID_WIDTH)
    right = -(BARRIER + CRYSTAL_DEPTH) * np.pi / (
        2 * CRYSTAL_WIDTH) * np.sin(np.pi * x / CRYSTAL_WIDTH)
    return np.where(x < 0, left, right)


def well_drive(temp):
    def weight(x):
        return np.exp(-well_potential(x) / temp)
    z_liquid = quad(weight, -2 * LIQUID_WIDTH, 0,
                    points=[-LIQUID_WIDTH])[0]
    z_crystal = quad(weight, 0, 2 * CRYSTAL_WIDTH,
                     points=[CRYSTAL_WIDTH])[0]
    return temp * np.log(z_crystal / z_liquid)


def passage_time(temp, reflecting, absorbing, start, n=6000):
    x = np.linspace(reflecting, absorbing, n + 1)
    h = x[1] - x[0]
    slope = well_slope(x[:-1])
    upper = temp / h**2 - slope / (2 * h)
    lower = temp / h**2 + slope / (2 * h)
    upper[0] = 2 * temp / h**2
    bands = np.zeros((3, n))
    bands[0, 1:] = upper[:-1]
    bands[1] = -2 * temp / h**2
    bands[2, :-1] = lower[1:]
    times = np.append(solve_banded((1, 1), bands, -np.ones(n)), 0.0)
    return np.interp(abs(start - reflecting), np.abs(x - reflecting), times)


well_tm = brentq(well_drive, 0.6, 1.3)
ratio_rows = []
for relative_temp in (0.8, 1.0, 1.2):
    temp = relative_temp * well_tm
    attach_time = passage_time(temp, -2 * LIQUID_WIDTH,
                               CRYSTAL_WIDTH, -LIQUID_WIDTH)
    detach_time = passage_time(temp, 2 * CRYSTAL_WIDTH,
                               -LIQUID_WIDTH, CRYSTAL_WIDTH)
    measured = attach_time / detach_time
    predicted = np.exp(-well_drive(temp) / temp)
    # Finite barriers and the spatial grid leave small rate errors.
    assert abs(measured / predicted - 1) < 0.02
    ratio_rows.append((relative_temp, measured, predicted))

# Directional hop rate versus diffusivity, in unit jump length and rate.
sites = np.arange(-40, 41)
walk = np.diag(np.ones(80), 1) + np.diag(np.ones(80), -1)
walk -= np.diag(walk.sum(axis=0))
walk_time = 5.0
probability = expm(walk * walk_time)[:, 40]
walk_diffusivity = probability @ sites**2 / (2 * walk_time)
assert abs(walk_diffusivity - 1) < 1e-8

# Rough front: filling a valley preserves the number of steps on the ring.
RING = 8
states = [s for s in itertools.product((-1, 1), repeat=RING) if sum(s) == 0]
state_index = {s: i for i, s in enumerate(states)}


def counting_growth(drive_over_kt, count_field):
    matrix = np.zeros((len(states), len(states)))
    for old, state in enumerate(states):
        for i in range(RING):
            j = (i + 1) % RING
            if state[i] == state[j]:
                continue
            grows = state[i] == -1
            rate = 1.0 if grows else np.exp(-drive_over_kt)
            new_state = list(state)
            new_state[i], new_state[j] = state[j], state[i]
            new = state_index[tuple(new_state)]
            sign = 1 if grows else -1
            matrix[new, old] += rate * np.exp(sign * count_field / RING)
            matrix[old, old] -= rate
    return np.linalg.eigvals(matrix).real.max()


ring_fractions = []
for drive_ratio in (0.05, 0.4, 3.0):
    field = 1e-3
    ring_speed = (counting_growth(drive_ratio, field)
                  - counting_growth(drive_ratio, -field)) / (2 * field)
    fraction = ring_speed / (1 - np.exp(-drive_ratio))
    assert abs(fraction - RING / (4 * (RING - 1))) < 1e-5
    ring_fractions.append(fraction)

# Rough material parameters and explicit model choices.
TM = 900.0
MELT_ENTHALPY = 0.14
D_MELT = 4e-9
VFT_B, VFT_T0 = 1500.0, 300.0
JUMP = LAYER = 0.3e-9
SITE_FRACTION = 0.5
ATOM_VOLUME = 0.03e-27
DISTANCE = 20e-9


def diffusivity(temp):
    return D_MELT * mp.exp(-VFT_B * (1 / (temp - VFT_T0)
                                     - 1 / (TM - VFT_T0)))


def driving_energy(temp, heat_capacity=0.0):
    return (MELT_ENTHALPY * (TM - temp) / TM
            - heat_capacity * (TM - temp - temp * mp.log(TM / temp)))


def velocity(temp, theta=0.0, heat_capacity=0.0):
    x = driving_energy(temp, heat_capacity) / (KB * temp)
    attach_rate = diffusivity(temp) / JUMP**2 * mp.exp(theta * x)
    return SITE_FRACTION * LAYER * attach_rate * (-mp.expm1(-x))


def speed(temp):
    return float(velocity(temp))


# Thermodynamic drive from the Gibbs-Helmholtz integral.
HEAT_CAPACITY = KB
for temp in (650.0, 750.0, 890.0, 910.0):
    integral = quad(lambda t: (MELT_ENTHALPY - HEAT_CAPACITY * (TM - t))
                    / t**2, temp, TM)[0]
    assert abs(temp * integral - float(
        driving_energy(temp, HEAT_CAPACITY))) < 1e-10

# First and second coefficients, including different barrier splittings.
attach_melt = D_MELT / JUMP**2
beta = SITE_FRACTION * LAYER * attach_melt * MELT_ENTHALPY / (KB * TM**2)
entropy_ratio = MELT_ENTHALPY / (KB * TM)
activation = KB * VFT_B * TM**2 / (TM - VFT_T0)**2


def second_coefficient(theta, heat_capacity):
    return (1 - entropy_ratio / 2 + theta * entropy_ratio
            - heat_capacity / (2 * KB * entropy_ratio)
            - activation / (KB * TM)) / TM


for theta in (0.0, 0.5, 1.0):
    for capacity in (0.0, HEAT_CAPACITY):
        series = mp.taylor(lambda d: velocity(TM - d, theta, capacity), 0, 2)
        assert abs(series[0]) < 1e-12
        assert abs(float(series[1]) / beta - 1) < 1e-7
        expected = beta * second_coefficient(theta, capacity)
        assert abs(float(series[2]) / expected - 1) < 1e-5

# Growth maximum and the role of slowing diffusion.
peak = minimize_scalar(lambda t: -speed(t), bounds=(600, 890),
                       method="bounded", options={"xatol": 1e-5})
peak_temp, peak_speed = peak.x, -peak.fun
assert 610 < peak_temp < 880
fixed_d = [speed(t) * D_MELT / float(diffusivity(t))
           for t in np.linspace(600, 890, 30)]
assert np.all(np.diff(fixed_d) < 0)
linear_limit = brentq(lambda d: beta * d / speed(TM - d) - 1.1, 1, 100)
QUENCH_RATE = 1e10
quench_regrowth = quad(speed, 600, TM)[0] / QUENCH_RATE

# Latent heat removed through a layer to a fixed-temperature sink.
CONDUCTIVITY = 1.0
latent_density = MELT_ENTHALPY * CHARGE / ATOM_VOLUME
heat_resistance = latent_density * DISTANCE / CONDUCTIVITY


def heated_interface(sink_temp):
    return brentq(lambda t: t - sink_temp - heat_resistance * speed(t),
                  sink_temp, TM, xtol=1e-11)


small_undercooling = 0.01
heated_slope = speed(heated_interface(TM - small_undercooling)) \
    / small_undercooling
heated_formula = beta / (1 + beta * heat_resistance)
assert abs(heated_slope / heated_formula - 1) < 1e-3
peak_heating = heated_interface(peak_temp) - peak_temp
heated_peak_speed = speed(peak_temp + peak_heating)
volumetric_heat = 3 * BOLTZMANN_J / ATOM_VOLUME
peclet = peak_speed * DISTANCE * volumetric_heat / CONDUCTIVITY

# Curvature and pressure shifts of the zero-velocity temperature.
INTERFACE_ENERGY, RADIUS = 0.06, 20e-9
PRESSURE, VOLUME_CHANGE = 1e8, 0.05
curvature_energy = -2 * INTERFACE_ENERGY * ATOM_VOLUME / RADIUS / CHARGE
pressure_energy = PRESSURE * VOLUME_CHANGE * ATOM_VOLUME / CHARGE
shifts = []
for extra in (curvature_energy, pressure_energy):
    zero_temp = brentq(lambda t: float(
        driving_energy(t, HEAT_CAPACITY)) + extra, 850, 950)
    shift = zero_temp - TM
    assert abs(shift / (extra * TM / MELT_ENTHALPY) - 1) < 0.01
    shifts.append(shift)

capacity_change = float(velocity(peak_temp, 0, HEAT_CAPACITY)) / peak_speed - 1
split_change = float(velocity(peak_temp, 0.5)) / peak_speed - 1

print(f"Two-well melting temperature (model units): {well_tm:.4f}")
for row in ratio_rows:
    print("T/Tm %.1f: attach/detach passage time %.4f, free energy %.4f" % row)
print(f"Random walk D/(rate*jump^2): {walk_diffusivity:.6f}")
print("Ring f at drive/kT 0.05, 0.4, 3:",
      ", ".join(f"{f:.5f}" for f in ring_fractions))
print(f"Melting temperature (rough): {TM:.0f} K")
print(f"Melting enthalpy (rough): {MELT_ENTHALPY:.2f} eV/atom")
print(f"D at melting (rough): {D_MELT:.1e} m2/s")
print(f"VFT B and T0 (model): {VFT_B:.0f} K, {VFT_T0:.0f} K")
print(f"Jump length and layer height: {JUMP*1e9:.1f} nm")
print(f"Active site fraction (model): {SITE_FRACTION:.2f}")
print(f"Attachment rate at Tm: {attach_melt:.3e} 1/s")
print(f"Melting entropy / k: {entropy_ratio:.3f}")
print(f"Apparent diffusion energy at Tm: {activation:.3f} eV")
print(f"Linear coefficient beta: {beta:.5f} m/(s K)")
print(f"Second relative coefficient: {second_coefficient(0, 0):.6f} 1/K")
for d in (1, 10, 50, 100):
    second = beta * d * (1 + second_coefficient(0, 0) * d)
    print(f"Undercooling {d} K: full {speed(TM-d):.5f}, "
          f"linear {beta*d:.5f}, second order {second:.5f} m/s")
print(f"Velocity 10 K above Tm: {speed(TM+10):.5f} m/s")
print(f"Linear law 10% too high at undercooling: {linear_limit:.2f} K")
print(f"Peak temperature: {peak_temp:.1f} K")
print(f"Drive at peak: {float(driving_energy(peak_temp)):.5f} eV/atom")
print(f"D at peak: {float(diffusivity(peak_temp)):.3e} m2/s")
print(f"Peak velocity: {peak_speed:.4f} m/s = {peak_speed:.4f} nm/ns")
print(f"Time for {DISTANCE*1e9:.0f} nm at peak: "
      f"{DISTANCE/peak_speed*1e9:.2f} ns")
print(f"Time for {DISTANCE*1e9:.0f} nm at 10 K undercooling: "
      f"{DISTANCE/speed(TM-10)*1e9:.1f} ns")
print(f"Quench rate: {QUENCH_RATE*1e-9:.0f} K/ns")
print(f"Regrowth from Tm to 600 K: {quench_regrowth*1e9:.2f} nm")
print(f"Atomic volume (rough): {ATOM_VOLUME*1e27:.3f} nm3")
print(f"Heat conductivity (rough): {CONDUCTIVITY:.1f} W/(m K)")
print(f"Heat path length: {DISTANCE*1e9:.0f} nm")
print(f"Latent heat density: {latent_density:.3e} J/m3")
print(f"Interface heating per velocity: {heat_resistance:.3f} K/(m/s)")
print(f"Heat-limited slope: {heated_slope:.5f} m/(s K)")
print(f"Interface heating, sink at peak temperature: {peak_heating:.2f} K")
print(f"Heated velocity, same sink: {heated_peak_speed:.4f} m/s")
print(f"Thermal Peclet number at peak: {peclet:.4f}")
print(f"Interface energy (rough): {INTERFACE_ENERGY:.2f} J/m2")
print(f"Convex crystal radius (sphere): {RADIUS*1e9:.0f} nm")
print(f"Curvature shift of zero velocity: {shifts[0]:.2f} K")
print(f"Confinement pressure (model): {PRESSURE*1e-9:.1f} GPa")
print(f"Liquid volume excess (rough): {VOLUME_CHANGE*100:.0f} %")
print(f"Pressure shift of zero velocity: {shifts[1]:.2f} K")
print(f"Trial heat-capacity difference: {HEAT_CAPACITY/KB:.1f} k/atom")
print(f"Its effect at the peak: {capacity_change*100:.2f} %")
print(f"Half-drive barrier split effect at peak: {split_change*100:.2f} %")
print("all assertions hold")
```

Running it gives:

```
Two-well melting temperature (model units): 0.8610
T/Tm 0.8: attach/detach passage time 0.7471, free energy 0.7472
T/Tm 1.0: attach/detach passage time 0.9998, free energy 1.0000
T/Tm 1.2: attach/detach passage time 1.2141, free energy 1.2151
Random walk D/(rate*jump^2): 1.000000
Ring f at drive/kT 0.05, 0.4, 3: 0.28571, 0.28571, 0.28571
Melting temperature (rough): 900 K
Melting enthalpy (rough): 0.14 eV/atom
D at melting (rough): 4.0e-09 m2/s
VFT B and T0 (model): 1500 K, 300 K
Jump length and layer height: 0.3 nm
Active site fraction (model): 0.50
Attachment rate at Tm: 4.444e+10 1/s
Melting entropy / k: 1.805
Apparent diffusion energy at Tm: 0.291 eV
Linear coefficient beta: 0.01337 m/(s K)
Second relative coefficient: -0.004058 1/K
Undercooling 1 K: full 0.01332, linear 0.01337, second order 0.01332 m/s
Undercooling 10 K: full 0.12830, linear 0.13371, second order 0.12829 m/s
Undercooling 50 K: full 0.53508, linear 0.66857, second order 0.53291 m/s
Undercooling 100 K: full 0.81678, linear 1.33715, second order 0.79448 m/s
Velocity 10 K above Tm: -0.13915 m/s
Linear law 10% too high at undercooling: 22.54 K
Peak temperature: 759.5 K
Drive at peak: 0.02186 eV/atom
D at peak: 1.862e-09 m2/s
Peak velocity: 0.8812 m/s = 0.8812 nm/ns
Time for 20 nm at peak: 22.70 ns
Time for 20 nm at 10 K undercooling: 155.9 ns
Quench rate: 10 K/ns
Regrowth from Tm to 600 K: 18.98 nm
Atomic volume (rough): 0.030 nm3
Heat conductivity (rough): 1.0 W/(m K)
Heat path length: 20 nm
Latent heat density: 7.477e+08 J/m3
Interface heating per velocity: 14.954 K/(m/s)
Heat-limited slope: 0.01114 m/(s K)
Interface heating, sink at peak temperature: 13.08 K
Heated velocity, same sink: 0.8748 m/s
Thermal Peclet number at peak: 0.0243
Interface energy (rough): 0.06 J/m2
Convex crystal radius (sphere): 20 nm
Curvature shift of zero velocity: -7.24 K
Confinement pressure (model): 0.1 GPa
Liquid volume excess (rough): 5 %
Pressure shift of zero velocity: 6.01 K
Trial heat-capacity difference: 1.0 k/atom
Its effect at the peak: -3.88 %
Half-drive barrier split effect at peak: 18.17 %
all assertions hold
```
